**McWhorter noise: trap sums, random devices and a silicon example**

The program tests the number spectrum $S_N=AkTN_t\lambda/f$ for traps uniform in depth and energy, where $A$ is the gate area, $N_t$ the trap density per volume and energy, and $\lambda$ the decay length of the tunnelling density. It asserts the one-trap Lorentzian against simulated telegraph traces, whose mean spectral ratio to the formula is 0.995. A lattice resonance calculation gives a decay length of 0.0857 nm, against 0.0855 nm from the barrier formula. Direct sums over energy and depth are asserted to agree with the $1/f$ plateau and with the arctangent formula near the band edges. An integral over depth alone is asserted to give the changed exponent for a trap density that grows with depth. The depth weight of the voltage noise is checked with a Poisson solve, and its spectrum and local slope with numerical integration. Random trap ensembles with a mean of two traps per $kT$ and $\lambda$ give a relative scatter of 0.128, against 0.130 from the formula. For the silicon example the output shows 118 nV/√Hz at 10 Hz and a slope exponent of 0.968. It also sizes neglected effects. Mobility fluctuations would multiply the gate-referred noise power by 3.0 for the rough inputs used if the trapped charge lay at the interface. The 10 Hz noise comes from traps about 1.6 nm deep, where scattering may be much weaker and the factor closer to one.

## Numerical verification

```python
"""
McWhorter noise: oxide traps, uniform in depth x and energy E, exchange
electrons with a channel at x = 0 with relaxation time tau = tau0*exp(x/lam).
Result under test: one-sided spectrum of the trapped electron number
    S_N(f) = area*kT*N_t*lam/f    for 1/tau_max << 2*pi*f << 1/tau0,
and the flat-band voltage spectrum, which also contains the depth weight
(1 - x/t_ox)^2.  lam = 1/(2*kappa) is the decay length of the tunnelling
density, N_t the trap density per volume and energy, t_ox the oxide thickness.
Internal units: nm, eV, s, V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import expm

rng = np.random.default_rng(12345)

# ---------- inputs: rough typical values, silicon transistor with SiO2 ----------
t_ox = 7.0                 # nm
barrier = 3.1              # eV
mass = 0.42                # tunnelling mass / electron mass
tau0 = 1e-10               # s
trap_density_cm = 1e17     # 1/(cm^3 eV)
width_um, length_um = 100.0, 10.0
temperature = 300.0        # K
eps_r = 3.9
field_MV_cm = 1.0
breakdown_MV_cm = 10.0
mobility = 300.0           # cm^2/(V s)
scatter_coeff = 1e4        # V s/C, rise of 1/mobility per trapped charge density
overdrive = 0.5            # V

kT = const.k * temperature / const.e
N_t = trap_density_cm * 1e-21
area = width_um * length_um * 1e6
h2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
kappa = np.sqrt(mass * barrier / h2_2m)
lam = 1 / (2 * kappa)
cox = eps_r * const.epsilon_0 / (t_ox * 1e-9)              # F/m^2
step_V = const.e / (cox * area * 1e-18)                    # V per electron
M = area * kT * N_t * lam
x_max = t_ox / 2
tau_max = tau0 * np.exp(x_max / lam)

# ---------- test: spectrum of one trap from simulated telegraph traces ----------
capture, emission = 0.3, 0.7           # relaxation time is 1 in these units
occupancy = capture / (capture + emission)
dt, steps, traces = 0.05, 2048, 3000
generator = np.array([[-capture, emission], [capture, -emission]])
jump = expm(generator * dt)            # column: old state, row: new state
state = (rng.random(traces) < occupancy).astype(int)
signal = np.empty((traces, steps))
for i in range(steps):
    signal[:, i] = state
    state = (rng.random(traces) < jump[1, state]).astype(int)
power = np.mean(np.abs(np.fft.rfft(signal - occupancy, axis=1))**2, axis=0)
power *= 2 * dt / steps
bins = np.arange(8, 25)
w_bins = 2 * np.pi * bins / (steps * dt)
lorentz = 4 * occupancy * (1 - occupancy) / (1 + w_bins**2)
telegraph_ratio = np.mean(power[bins] / lorentz)
assert abs(telegraph_ratio - 1) < 0.03      # sampling noise and finite trace
# autocovariance from the rate equations
for t in (0.4, 1.7):
    cov = occupancy * expm(generator * t)[1, 1] - occupancy**2
    assert abs(cov - occupancy * (1 - occupancy) * np.exp(-t)) < 1e-12

# ---------- test: tunnelling law from a lattice Schroedinger resonance ----------
def resonance_width(depth, a=0.025, kinetic=0.1):
    """Width in eV of a trap level at energy 0; depth counts from the last
    channel site, half a lattice spacing before the barrier edge."""
    hop = h2_2m / mass / a**2
    trap_site = int(round(depth / a)) - 1
    n = trap_site + 60
    H = np.diag(np.full(n, barrier + 2 * hop).astype(complex))
    H -= hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    H[trap_site, trap_site] -= np.sqrt((barrier + 2 * hop)**2 - 4 * hop**2)
    ka = np.arccos(1 - kinetic / (2 * hop))
    H[0, 0] -= hop * np.exp(1j * ka)        # open channel on the left
    levels = np.linalg.eigvals(H)
    return -2 * levels[np.argmin(np.abs(levels))].imag

g_near, g_far = resonance_width(0.7), resonance_width(1.2)
lam_resonance = 0.5 / np.log(g_near / g_far)
assert abs(lam_resonance / lam - 1) < 0.005     # lattice spacing error
tau0_elastic = const.hbar / const.e / g_far * np.exp(-1.2 / lam)

# ---------- test: energy and depth integration ----------
energy = np.linspace(-30, 30, 601) * kT
fermi = 1 / (1 + np.exp(energy / kT))
variance = fermi * (1 - fermi)
assert abs(trapezoid(variance, energy) / kT - 1) < 1e-8

def number_spectrum(f, depth_end, fixed_capture=False):
    """Direct sum over traps; returns spectrum (1/Hz) and mean active depth."""
    w = 2 * np.pi * f
    x = np.linspace(0, depth_end, 4001)
    prefactor = tau0 * (fermi if fixed_capture else np.ones_like(fermi))
    tau = prefactor[:, None] * np.exp(x / lam)[None, :]
    kernel = variance[:, None] * 4 * tau / (1 + (w * tau)**2)
    per_depth = trapezoid(kernel, energy, axis=0)
    total = trapezoid(per_depth, x)
    return area * N_t * total, trapezoid(per_depth * x, x) / total

def active_depth(f, t0=tau0):
    return lam * np.log(1 / (2 * np.pi * f * t0))

for f in (1.0, 1000.0):
    s_const, d_const = number_spectrum(f, x_max)
    s_fixed, d_fixed = number_spectrum(f, x_max, True)
    assert abs(s_const * f / M - 1) < 1e-4
    assert abs(s_fixed * f / M - 1) < 1e-4
    assert abs(d_const - active_depth(f)) < 1e-3 * lam
    assert abs((d_fixed - d_const) / lam - 1) < 1e-3
# near the band edges, where the plain 1/f law fails
short = 5 * lam
for w in (0.02 / tau0, 1 / tau0):
    direct = number_spectrum(w / (2 * np.pi), short)[0]
    formula = 4 * M / w * (np.arctan(w * tau0 * np.exp(5)) - np.arctan(w * tau0))
    assert abs(direct / formula - 1) < 1e-4

# ---------- depth integral with arbitrary weight and tunnelling exponent ----------
x = np.linspace(0, x_max, 40001)
def depth_integral(f, weight, exponent=x / lam, t0=tau0):
    w = 2 * np.pi * f
    tau = t0 * np.exp(exponent)
    return trapezoid(weight * 4 * tau / (1 + (w * tau)**2), x)

# a trap density that grows with depth must change the exponent
s = 0.2
grown = [depth_integral(f, np.exp(s * x / lam)) for f in (10.0, 100.0)]
slope_grown = -np.log10(grown[1] / grown[0])
w10 = 2 * np.pi * 10.0
closed = 4 * lam * tau0**(-s) * w10**(-1 - s) * np.pi / (2 * np.cos(np.pi * s / 2))
assert abs(slope_grown - (1 + s)) < 1e-4
assert abs(grown[0] / closed - 1) < 1e-4

# ---------- test: voltage step of a charge sheet, from the Poisson equation ----------
nodes, h = 70, t_ox / 70
for site in (5, 16, 40):
    lap = (np.eye(nodes - 1, k=1) + np.eye(nodes - 1, k=-1)
           - 2 * np.eye(nodes - 1)) / h**2
    source = np.zeros(nodes - 1)
    source[site - 1] = 1 / h               # electron sheet, unit permittivity
    phi = np.linalg.solve(lap, source)
    gate_shift = -phi[0] / h * t_ox        # restores zero field at the channel
    assert abs(gate_shift / t_ox - (1 - site * h / t_ox)) < 1e-10

# ---------- flat-band voltage spectrum ----------
weight_channel = (1 - x / t_ox)**2
def depth_factor(f, t0=tau0):
    return (1 - active_depth(f, t0) / t_ox)**2 + (np.pi * lam / (2 * t_ox))**2

def voltage_spectrum(f):
    return step_V**2 * M / f * depth_factor(f)

def voltage_direct(f):
    return step_V**2 * area * N_t * kT * depth_integral(f, weight_channel)

def slope_formula(f):
    r = t_ox - active_depth(f)
    return 1 - 2 * lam * r / (r**2 + (np.pi * lam / 2)**2)

freqs = (1.0, 10.0, 100.0, 1000.0)
for f in freqs:
    assert abs(voltage_direct(f) / voltage_spectrum(f) - 1) < 1e-4
    d = 0.01
    numeric = -np.log(voltage_direct(f * np.exp(d))
                      / voltage_direct(f * np.exp(-d))) / (2 * d)
    assert abs(numeric - slope_formula(f)) < 1e-4

# ---------- test: scatter between devices with random traps ----------
def scatter(m):
    return 1 / (np.pi * np.sqrt(3 * m))

m_test, devices = 2.0, 4000
counts = rng.poisson(m_test * 24 * 20, devices)
owner = np.repeat(np.arange(devices), counts)
u = rng.uniform(-12, 12, owner.size)       # ln(omega*tau)
e = rng.uniform(-10, 10, owner.size)       # energy / kT
occ = 1 / (1 + np.exp(e))
spectra = np.bincount(owner, 2 * occ * (1 - occ) / np.cosh(u), minlength=devices)
scatter_mc = spectra.std() / spectra.mean()
assert abs(spectra.mean() / (2 * np.pi * m_test) - 1) < 0.015
assert abs(scatter_mc / scatter(m_test) - 1) < 0.08   # finite number of devices

# ---------- neglected effects at 10 Hz ----------
f0 = 10.0
base = depth_integral(f0, weight_channel)
field = field_MV_cm * 0.1                  # V/nm
local = 2 * np.sqrt(mass * (barrier - field * x) / h2_2m)
bent = cumulative_trapezoid(local, x, initial=0)
field_change = depth_integral(f0, weight_channel, bent) / base - 1
gate_share = depth_integral(f0, (x / t_ox)**2) / base
elastic_ratio = depth_factor(f0, tau0_elastic) / depth_factor(f0)
elastic_direct = depth_integral(f0, weight_channel, t0=tau0_elastic) / base
assert abs(elastic_direct / elastic_ratio - 1) < 0.01  # finite depth range
lam_kT = 1 / (2 * np.sqrt(mass * (barrier - kT) / h2_2m))
cox_cm = cox * 1e-4                        # F/cm^2
mob_factor = (1 + scatter_coeff * mobility * cox_cm * overdrive)**2
def log_current(q):                        # q: trapped charge, C/cm^2
    mu = 1 / (1 / mobility + scatter_coeff * q)
    return np.log(mu * (overdrive - q / cox_cm))
dq = 1e-12
response = (log_current(dq) - log_current(-dq)) / (2 * dq)
assert abs((response * cox_cm * overdrive)**2 / mob_factor - 1) < 1e-5
M_small = M * 0.01 / (width_um * length_um)

# ---------- printed numbers ----------
print(f"oxide thickness {t_ox:.1f} nm, barrier {barrier:.1f} eV, mass {mass:.2f} m_e")
print(f"tau0 {tau0:.1e} s, trap density {trap_density_cm:.1e} /(cm^3 eV)")
print(f"gate {width_um:.0f} um x {length_um:.0f} um, T {temperature:.0f} K, eps_r {eps_r}")
print(f"kT = {kT:.5f} eV")
print(f"kappa = {kappa:.3f} 1/nm")
print(f"decay length lam = {lam:.4f} nm")
print(f"decay length from lattice resonance = {lam_resonance:.4f} nm")
print(f"depth per decade of tau = {lam*np.log(10):.3f} nm")
print(f"channel-side depth limit = {x_max:.2f} nm, tau_max = {tau_max:.2e} s")
print(f"band edges 1/(2 pi tau): {1/(2*np.pi*tau_max):.2e} Hz, "
      f"{1/(2*np.pi*tau0):.2e} Hz")
print(f"oxide capacitance = {cox_cm*1e6:.4f} uF/cm^2")
print(f"voltage step per electron at x=0 = {step_V*1e9:.2f} nV")
print(f"M = area*kT*N_t*lam = f*S_N = {M:.1f} (dimensionless)")
print(f"kT-wide trap count per decade of tau = {M*np.log(10):.0f}")
print(f"f*S_V without depth weight = {step_V**2*M:.3e} V^2")
for f in freqs:
    sv = voltage_spectrum(f)
    print(f"f {f:.0f} Hz: depth {active_depth(f):.3f} nm, factor {depth_factor(f):.3f}, "
          f"S_V {sv:.3e} V^2/Hz")
    print(f"   amplitude {np.sqrt(sv)*1e9:.1f} nV/sqrt(Hz), "
          f"slope exponent {slope_formula(f):.4f}")
print(f"simulated/derived one-trap spectrum = {telegraph_ratio:.4f}")
print(f"exponent for trap density exp({s} x/lam) = {slope_grown:.4f}")
print(f"depth shift for fixed capture rate = {(d_fixed-d_const)/lam:.4f} lam")
print(f"scatter test, M={m_test:.0f}: simulated {scatter_mc:.4f}, "
      f"formula {scatter(m_test):.4f}")
print(f"device scatter of S_N, this gate = {100*scatter(M):.2f} %")
print(f"0.1 um x 0.1 um gate: M = {M_small:.2e}, relative scatter = "
      f"{scatter(M_small):.2f}")
print("neglected effects at 10 Hz:")
print(f"extracted/true trap density, weight ignored = {depth_factor(f0):.3f}")
print(f"oxide field {field_MV_cm:.1f} MV/cm, drop {field*t_ox:.2f} V: "
      f"S_V change {100*field_change:+.2f} %")
print(f"field / rough breakdown field ({breakdown_MV_cm:.0f} MV/cm) = "
      f"{field_MV_cm/breakdown_MV_cm:.2f}")
print(f"added S_V from equal traps at the gate = {100*gate_share:.1f} %")
print(f"log10 of exp(-t_ox/lam), whole oxide = {-t_ox/lam/np.log(10):.1f}")
print(f"lam change for energy shift kT = {100*(lam_kT/lam-1):.2f} %")
print(f"mobility {mobility:.0f} cm^2/Vs, coefficient {scatter_coeff:.0e} Vs/C, "
      f"overdrive {overdrive:.1f} V")
print(f"gate-referred noise factor from mobility, charge at interface = {mob_factor:.2f}")
print(f"elastic 1D resonance tau0, depth from last channel site = {tau0_elastic:.2e} s")
print(f"   with it: depth {active_depth(f0, tau0_elastic):.3f} nm, "
      f"S_V ratio {elastic_ratio:.3f}")
print("all good")
```

Output:

```
oxide thickness 7.0 nm, barrier 3.1 eV, mass 0.42 m_e
tau0 1.0e-10 s, trap density 1.0e+17 /(cm^3 eV)
gate 100 um x 10 um, T 300 K, eps_r 3.9
kT = 0.02585 eV
kappa = 5.846 1/nm
decay length lam = 0.0855 nm
decay length from lattice resonance = 0.0857 nm
depth per decade of tau = 0.197 nm
channel-side depth limit = 3.50 nm, tau_max = 5.91e+07 s
band edges 1/(2 pi tau): 2.69e-09 Hz, 1.59e+09 Hz
oxide capacitance = 0.4933 uF/cm^2
voltage step per electron at x=0 = 32.48 nV
M = area*kT*N_t*lam = f*S_N = 221.1 (dimensionless)
kT-wide trap count per decade of tau = 509
f*S_V without depth weight = 2.332e-13 V^2
f 1 Hz: depth 1.812 nm, factor 0.550, S_V 1.282e-13 V^2/Hz
   amplitude 358.0 nV/sqrt(Hz), slope exponent 0.9670
f 10 Hz: depth 1.615 nm, factor 0.592, S_V 1.381e-14 V^2/Hz
   amplitude 117.5 nV/sqrt(Hz), slope exponent 0.9683
f 100 Hz: depth 1.418 nm, factor 0.636, S_V 1.484e-15 V^2/Hz
   amplitude 38.5 nV/sqrt(Hz), slope exponent 0.9694
f 1000 Hz: depth 1.221 nm, factor 0.682, S_V 1.590e-16 V^2/Hz
   amplitude 12.6 nV/sqrt(Hz), slope exponent 0.9704
simulated/derived one-trap spectrum = 0.9950
exponent for trap density exp(0.2 x/lam) = 1.2000
depth shift for fixed capture rate = 1.0000 lam
scatter test, M=2: simulated 0.1280, formula 0.1299
device scatter of S_N, this gate = 1.24 %
0.1 um x 0.1 um gate: M = 2.21e-03, relative scatter = 3.91
neglected effects at 10 Hz:
extracted/true trap density, weight ignored = 0.592
oxide field 1.0 MV/cm, drop 0.70 V: S_V change +1.91 %
field / rough breakdown field (10 MV/cm) = 0.10
added S_V from equal traps at the gate = 9.1 %
log10 of exp(-t_ox/lam), whole oxide = -35.5
lam change for energy shift kT = 0.42 %
mobility 300 cm^2/Vs, coefficient 1e+04 Vs/C, overdrive 0.5 V
gate-referred noise factor from mobility, charge at interface = 3.03
elastic 1D resonance tau0, depth from last channel site = 1.31e-16 s
   with it: depth 2.774 nm, S_V ratio 0.616
all good
```
